**Lateral decay of a point charge's potential between grounded plates**

For plates a distance \(d\) apart, the potential of a charge in a uniform dielectric falls at large lateral distance \(\rho\) as \(\rho^{-1/2}e^{-\pi\rho/d}\). The limiting decay length \(d/\pi\) is 1.27 nm for \(d=4\) nm. The program asserts that the mode series agrees with a direct sum over image charges, both on and off the midplane. It also checks against the images the far form with its first correction, the local decay length and, for starts up to 12 nm, the finite distance for one factor of \(e\). On the midplane that distance is 1.12 nm starting at 4 nm and 1.24 nm starting at 20 nm, so there the limit is approached from below. A finite-volume eigenvalue calculation confirms the formulas for electrode screening, an interlayer and dielectric anisotropy. With the rough parameters used, these effects taken one at a time lengthen the decay to 1.96, 1.65 and 1.39 nm. The value of 1.3 nm therefore describes ideal plates and a uniform, isotropic film, not a real stack.

## Numerical check

```python
"""
Result under test: a point charge q between grounded plates a distance d apart,
in a uniform dielectric eps (Gaussian units), has the potential
  phi = (4 q/(eps d)) sum_n sin(n pi z0/d) sin(n pi z/d) K0(n pi rho/d),
so that far away it falls by one factor of e per lateral distance d/pi.
rho: lateral distance; z, z0: heights of observer and charge above one plate.
Lengths are in nm, energies in eV, potentials in V. The independent road is the
sum of Coulomb potentials of image charges. Corrections for real stacks are
checked with a finite-volume eigenvalue problem across the stack.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import k0, k1, expit

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2 in eV nm
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m, eV nm^2
gap = 4.0
eps_film = 20.0
mid = gap / 2
limit_length = gap / np.pi
image_index = np.arange(-200000, 200001)
mode_index = np.arange(1, 401)


def phi_images(rho, z=mid, z0=mid):
    same = np.sqrt(rho**2 + (z - z0 - 2 * image_index * gap)**2)
    opposite = np.sqrt(rho**2 + (z + z0 - 2 * image_index * gap)**2)
    return COULOMB / eps_film * np.sum(1 / same - 1 / opposite)


def phi_modes(rho, z=mid, z0=mid):
    q = mode_index * np.pi / gap
    return 4 * COULOMB / (eps_film * gap) * np.sum(
        np.sin(q * z0) * np.sin(q * z) * k0(q * rho))


def local_length_images(rho, z=mid, z0=mid, step=0.01):
    ratio = phi_images(rho - step, z, z0) / phi_images(rho + step, z, z0)
    return 2 * step / np.log(ratio)


def one_mode_length(rho):
    x = np.pi * rho / gap
    return limit_length * k0(x) / k1(x)


# Mode series against Coulomb's law with images, on and off the midplane
for rho, z, z0 in [(0.5, 2.0, 2.0), (1.0, 0.7, 2.9), (3.0, 3.1, 0.6),
                   (6.0, 1.2, 2.5), (10.0, 2.0, 2.0)]:
    assert abs(phi_modes(rho, z, z0) / phi_images(rho, z, z0) - 1) < 1e-5
assert abs(phi_images(1.0, 0.0, 1.3)) < 1e-9
assert abs(phi_images(1.0, gap, 1.3)) < 1e-6   # finite number of images

# Far form, including its first correction, against images
far_rho = 16.0
far_x = np.pi * far_rho / gap
for z, z0 in [(mid, mid), (3.0, 0.5)]:
    far_form = (4 * COULOMB / (eps_film * gap) * np.sin(np.pi * z / gap)
                * np.sin(np.pi * z0 / gap) * np.sqrt(gap / (2 * far_rho))
                * np.exp(-far_x))
    exact_ratio = phi_images(far_rho, z, z0) / far_form
    assert abs(exact_ratio - (1 - 1 / (8 * far_x))) < 1e-3

# Local decay length: one-mode law, its expansion, and independence of height far away
for z, z0 in [(mid, mid), (3.0, 0.5)]:
    measured = local_length_images(14.0, z, z0)
    assert abs(measured / one_mode_length(14.0) - 1) < 1e-3
    x = np.pi * 14.0 / gap
    assert abs(measured / limit_length - (1 - 1 / (2 * x))) < 5e-3
table_rho = [1.0, 2.0, 4.0, 6.0, 8.0, 12.0]
table_length = [local_length_images(r) for r in table_rho]
assert all(length < limit_length for length in table_length)
assert np.all(np.diff(table_length) > 0)

# Finite distance for one factor of e on the midplane; starts up to 12 nm checked with images
start_points = [4.0, 8.0, 12.0, 20.0]
e_steps = [brentq(lambda s: np.log(phi_modes(r) / phi_modes(r + s)) - 1,
                  0.1, 2.0) for r in start_points]
for r, s in list(zip(start_points, e_steps))[:3]:
    assert abs(phi_images(r) / phi_images(r + s) / np.e - 1) < 1e-3
assert all(s < limit_length for s in e_steps)
ten_percent_rho = brentq(lambda r: one_mode_length(r) / limit_length - 0.9,
                         1.0, 20.0)
assert abs(local_length_images(ten_percent_rho) / limit_length - 0.9) < 1e-3


def slowest_length(layers, h=0.005):
    """Longest lateral decay length of a stack between grounded outer faces.
    Each layer: (thickness, vertical eps, lateral eps, inverse screening length)."""
    counts = [int(round(layer[0] / h)) for layer in layers]
    vertical, lateral, inverse = [
        np.repeat([layer[i] for layer in layers], counts) for i in (1, 2, 3)]
    face = 2 / (1 / vertical[:-1] + 1 / vertical[1:])
    left = np.concatenate(([2 * vertical[0]], face))
    right = np.concatenate((face, [2 * vertical[-1]]))
    diagonal = ((left + right) / h**2 + vertical * inverse**2) / lateral
    off = -face / h**2 / np.sqrt(lateral[:-1] * lateral[1:])
    lowest = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                              select='i', select_range=(0, 0))[0]
    return 1 / np.sqrt(lowest)


assert abs(slowest_length([(gap, eps_film, eps_film, 0.0)]) / limit_length - 1) < 1e-4

# Field penetration into the metal: Thomas-Fermi screening, rough TiN density
metal_density = 50.0                                          # per nm^3
fermi_energy = KINETIC * (3 * np.pi**2 * metal_density)**(2 / 3)
screening = np.sqrt(fermi_energy / (6 * np.pi * metal_density * COULOMB))


def electron_density(energy):
    return (energy / KINETIC)**1.5 / (3 * np.pi**2)


dE = 1e-3
states = (electron_density(fermi_energy + dE)
          - electron_density(fermi_energy - dE)) / (2 * dE)
assert abs(screening * np.sqrt(4 * np.pi * COULOMB * states) - 1) < 1e-5
k_metal = brentq(lambda k: eps_film * k * np.sin(k * gap / 2)
                 - np.sqrt(1 / screening**2 - k**2) * np.cos(k * gap / 2),
                 1e-3, np.pi / gap)
metal_length = 1 / k_metal
metal_layer = (0.8, 1.0, 1.0, 1 / screening)
metal_numeric = slowest_length([metal_layer, (gap, eps_film, eps_film, 0.0),
                                metal_layer])
assert abs(metal_numeric / metal_length - 1) < 2e-3

# Thin low-permittivity layer inside the same total gap
eps_inter, inter = 3.9, 0.5
film = gap - inter
k_layer = brentq(lambda k: eps_film * np.cos(k * film) * np.sin(k * inter)
                 + eps_inter * np.cos(k * inter) * np.sin(k * film),
                 1e-3, np.pi / gap)
layer_length = 1 / k_layer
layer_numeric = slowest_length([(film, eps_film, eps_film, 0.0),
                                (inter, eps_inter, eps_inter, 0.0)])
assert abs(layer_numeric / layer_length - 1) < 1e-3

# Permittivity larger along the film than across it
anisotropy = 1.2
anisotropic_length = limit_length * np.sqrt(anisotropy)
anisotropic_numeric = slowest_length([(gap, eps_film, anisotropy * eps_film, 0.0)])
assert abs(anisotropic_numeric / anisotropic_length - 1) < 1e-4

# Radius at which the charge's own field reaches a rough breakdown field
breakdown = 4.0                                               # MV/cm
breakdown_radius = np.sqrt(COULOMB / eps_film / (breakdown * 0.1))
near_field = (phi_images(breakdown_radius - 1e-3)
              - phi_images(breakdown_radius + 1e-3)) / 2e-3
assert abs(near_field * 10 / breakdown - 1) < 0.01

# Tunnelling exchange with a plate, and occupation of the defect level
mass_ratio, trap_depth, band_offset = 0.15, 1.5, 2.0
attempt_rate, temperature = 1e13, 300.0
decay_constant = np.sqrt(mass_ratio * trap_depth / KINETIC)
escape_time = np.exp(2 * decay_constant * mid) / attempt_rate
thermal_energy = const.k * temperature / const.e
occupation = expit(-(band_offset - trap_depth) / thermal_energy)
# The density outside a square well must fall as exp(-2 kappa x)
h = 0.005
grid = np.arange(-1000, 1001) * h
hop = KINETIC / mass_ratio / h**2
well = np.where(np.abs(grid) < 0.25, -4.0, 0.0)
energy, state = eigh_tridiagonal(2 * hop + well, -hop * np.ones(grid.size - 1),
                                 select='i', select_range=(0, 0))
inner, outer = 1000 + 100, 1000 + 300
measured_rate = np.log((state[inner, 0] / state[outer, 0])**2) / (200 * h)
assert energy[0] < 0
assert abs(measured_rate / (2 * np.sqrt(-energy[0] * mass_ratio / KINETIC)) - 1) < 0.01

print(f"Plate separation d: {gap:.1f} nm")
print(f"Film permittivity (rough HfO2): {eps_film:.0f}")
print(f"e^2 in Gaussian units: {COULOMB:.4f} eV nm")
print(f"Limiting decay length d/pi: {limit_length:.4f} nm")
print(f"Potential scale 4e/(eps d): {4e3 * COULOMB / eps_film / gap:.2f} mV")
print("Midplane: rho (nm), potential (mV), unscreened (mV), local length (nm)")
for r, length in zip(table_rho, table_length):
    print(f"  {r:5.1f}  {1e3 * phi_images(r):.4g}  "
          f"{1e3 * COULOMB / eps_film / r:.4g}  {length:.3f}")
for r, s in zip(start_points, e_steps):
    print(f"Midplane distance for one factor of e, starting at {r:.0f} nm: {s:.3f} nm")
print(f"Midplane local length within 10% of limit beyond: {ten_percent_rho:.2f} nm")
print(f"Far form at {far_rho:.0f} nm, midplane: images/leading form = "
      f"{phi_images(far_rho) / (4 * COULOMB / (eps_film * gap) * np.sqrt(gap / (2 * far_rho)) * np.exp(-far_x)):.4f}")
print(f"Metal electron density (rough TiN): {metal_density * 1e21:.1e} cm^-3")
print(f"Metal Fermi energy, free electrons: {fermi_energy:.2f} eV")
print(f"Thomas-Fermi screening length: {screening:.4f} nm")
print(f"eps times screening length: {eps_film * screening:.2f} nm")
print(f"Decay length with field penetration: {metal_length:.3f} nm")
print(f"  same, finite-volume value: {metal_numeric:.3f} nm")
print(f"Interlayer: {inter:.1f} nm with permittivity {eps_inter:.1f}")
print(f"Decay length with interlayer, ideal plates: {layer_length:.3f} nm")
print(f"  same, finite-volume value: {layer_numeric:.3f} nm")
print(f"Lateral/vertical permittivity ratio (rough): {anisotropy:.1f}")
print(f"Decay length with this anisotropy: {anisotropic_length:.3f} nm")
print(f"Breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"Radius where the charge's field equals it: {breakdown_radius:.3f} nm")
print(f"Tunnelling mass ratio (rough): {mass_ratio:.2f}")
print(f"Defect level below film conduction band (rough): {trap_depth:.1f} eV")
print(f"Film conduction band above metal Fermi level (rough): {band_offset:.1f} eV")
print(f"Attempt rate (rough): {attempt_rate:.0e} s^-1")
print(f"Wave-function decay constant: {decay_constant:.2f} nm^-1")
print(f"Electron escape time over {mid:.0f} nm: {escape_time:.1e} s")
print(f"Thermal energy at {temperature:.0f} K: {1e3 * thermal_energy:.2f} meV")
print(f"Fermi occupation of defect level: {occupation:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Plate separation d: 4.0 nm
Film permittivity (rough HfO2): 20
e^2 in Gaussian units: 1.4400 eV nm
Limiting decay length d/pi: 1.2732 nm
Potential scale 4e/(eps d): 72.00 mV
Midplane: rho (nm), potential (mV), unscreened (mV), local length (nm)
    1.0  48.01  72  0.684
    2.0  14.43  36  0.950
    4.0  2.127  18  1.106
    6.0  0.3645  12  1.156
    8.0  0.06599  9  1.182
   12.0  0.002342  6  1.211
Midplane distance for one factor of e, starting at 4 nm: 1.123 nm
Midplane distance for one factor of e, starting at 8 nm: 1.188 nm
Midplane distance for one factor of e, starting at 12 nm: 1.213 nm
Midplane distance for one factor of e, starting at 20 nm: 1.236 nm
Midplane local length within 10% of limit beyond: 5.45 nm
Far form at 16 nm, midplane: images/leading form = 0.9905
Metal electron density (rough TiN): 5.0e+22 cm^-3
Metal Fermi energy, free electrons: 4.95 eV
Thomas-Fermi screening length: 0.0604 nm
eps times screening length: 1.21 nm
Decay length with field penetration: 1.963 nm
  same, finite-volume value: 1.963 nm
Interlayer: 0.5 nm with permittivity 3.9
Decay length with interlayer, ideal plates: 1.645 nm
  same, finite-volume value: 1.645 nm
Lateral/vertical permittivity ratio (rough): 1.2
Decay length with this anisotropy: 1.395 nm
Breakdown field (rough): 4.0 MV/cm
Radius where the charge's field equals it: 0.424 nm
Tunnelling mass ratio (rough): 0.15
Defect level below film conduction band (rough): 1.5 eV
Film conduction band above metal Fermi level (rough): 2.0 eV
Attempt rate (rough): 1e+13 s^-1
Wave-function decay constant: 2.43 nm^-1
Electron escape time over 2 nm: 1.7e-09 s
Thermal energy at 300 K: 25.85 meV
Fermi occupation of defect level: 4.0e-09
ALL CHECKS PASSED
```
